# Dependence of sum-method multiplet energies on the choice of determinants: a numerical check

```python
# Ziegler-Rauk-Baerends sum method for p2 and d2 with frozen spherical orbitals.
# Under test: E(D) = sum_T w[D,T] E_T (D: determinant, T: LS term, w = <D|P_T|D>)
# holds for all D with Hartree-Fock integrals, fails with LDA and PBE, and fails
# in HF too if every determinant gets its own radial function.
# F^k: Slater integrals. Label '1+0-': m=1 spin up, m=0 spin down; x2 = d(x2-y2).
# EH: Hartree energy, ExHF: exact exchange, Exc: semilocal exchange-correlation.
# p2: N+ ion. d2: two electrons in a bare Gaussian d orbital exp(-alpha r^2).
import numpy as np
from fractions import Fraction
from scipy.constants import physical_constants as pc
from scipy.linalg import eigh
from scipy.special import gamma
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from sympy.physics.wigner import clebsch_gordan
from pyscf import gto, dft
from pyscf.dft import libxc

EV = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
XC = {'LDA': 'lda,vwn', 'PBE': 'pbe,pbe'}
SPIN = {'+': np.array([1., 0.]), '-': np.array([0., 1.])}
rng = np.random.default_rng(1)
print(f"1 hartree = {EV:.5f} eV, 1 bohr = {BOHR:.6f} angstrom")

def gl(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2

def slater(P, k, rmax):
    r, wr = gl(0, rmax, 200)
    t, wt = gl(0, 1, 80)
    r2 = r[:, None] * t
    return 2 * np.sum(wr * P(r)**2 * r**(-k) * ((P(r2)**2 * r2**k) @ wt))

def octant_grid(r0, r1, nr, na=14):
    # densities are even in x, y, z; panels end on the orbital nodal surfaces
    t = np.linspace(np.log(r0), np.log(r1), nr)
    r = np.exp(t); wr = r**3 * (t[1] - t[0])
    tm = np.arccos(3**-0.5)
    th, wth = map(np.concatenate, zip(gl(0, tm, na), gl(tm, np.pi / 2, na)))
    ph, wph = map(np.concatenate, zip(gl(0, np.pi / 4, na), gl(np.pi / 4, np.pi / 2, na)))
    R, T, F = np.meshgrid(r, th, ph, indexing='ij')
    xyz = np.stack([R * np.sin(T) * np.cos(F), R * np.sin(T) * np.sin(F), R * np.cos(T)], -1)
    w = 8 * wr[:, None, None] * (wth * np.sin(th))[None, :, None] * wph
    return np.ascontiguousarray(xyz.reshape(-1, 3)), w.ravel()

def rho4(psi):
    out = 2 * (psi[0].conj() * psi).real
    out[0] /= 2
    return out

class Shell:
    def __init__(s, mol, C, core, h, l, real, terms, grid):
        s.C, s.h, s.l, s.terms, n = C, h, l, terms, 2 * l + 1
        s.eri = mol.intor('int2e'); s.dcore = core @ core.T
        L = [-1j * C.T @ M @ C for M in mol.intor('int1e_cg_irxp')]
        assert np.allclose(sum(A @ A for A in L), l * (l + 1) * np.eye(n), atol=1e-9)
        U = np.linalg.eigh(L[2])[1]
        s.cx = [str(m) for m in range(l, -l - 1, -1)]
        s.orb = {str(m): U[:, m + l] for m in range(-l, l + 1)}
        s.orb.update({a: np.eye(n)[:, i] + 0j for i, a in enumerate(real)})
        sig = [np.array(a) / 2 for a in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
        I = np.eye(2 * n)
        sq = lambda ops: sum(B @ B for B in [np.kron(A, I) + np.kron(I, A) for A in ops])
        L2 = sq([np.kron(A, np.eye(2)) for A in L]); S2 = sq([np.kron(np.eye(n), A) for A in sig])
        ev, V = np.linalg.eigh(L2); s.P = []
        for _, LL, S in terms:
            v = V[:, abs(ev - LL * (LL + 1)) < 1e-6]
            s.P.append(v @ v.conj().T @ (S2 / 2 if S else np.eye(4 * n * n) - S2 / 2))
        s.dets = [(a, '+', b, sp) for names in (s.cx, real) for sp in '+-'
                  for i, a in enumerate(names) for b in names[i + (sp == '+'):]]
        xyz, s.w = grid
        ao = mol.eval_gto('GTOval_sph_deriv1', xyz)
        s.phi = ao @ C
        s.rcore = np.zeros((4, len(s.w)))
        for c in core.T:
            s.rcore += rho4(ao @ c)
    def weights(s, a, sa, b, sb):
        u, v = np.kron(a, SPIN[sa]), np.kron(b, SPIN[sb])
        psi = (np.kron(u, v) - np.kron(v, u)) / np.sqrt(2)
        return np.array([(psi.conj() @ P @ psi).real for P in s.P])
    def dms(s, a, sa, b, sb):
        d = {'+': s.dcore + 0j, '-': s.dcore + 0j}
        for v, sp in ((a, sa), (b, sb)):
            c = s.C @ v; d[sp] = d[sp] + np.outer(c, c.conj())
        return d['+'], d['-']
    def parts(s, *det):
        da, db = s.dms(*det); d = da + db
        EH = 0.5 * np.einsum('mnls,nm,sl->', s.eri, d, d).real
        Ex = -0.5 * sum(np.einsum('mnls,sm,nl->', s.eri, x, x).real for x in (da, db))
        return np.sum(s.h * d).real, EH, Ex
    def exc(s, xc, a, sa, b, sb):
        r = {'+': s.rcore.copy(), '-': s.rcore.copy()}
        r[sa] += rho4(s.phi @ a); r[sb] += rho4(s.phi @ b)
        ra, rb = r['+'], r['-']
        arg = (ra[0], rb[0]) if xc.startswith('lda') else (ra, rb)
        return np.sum(s.w * libxc.eval_xc(xc, arg, spin=1, deriv=0)[0] * (ra[0] + rb[0]))
    def vec(s, D):
        return s.orb[D[0]], D[1], s.orb[D[2]], D[3]

def analyse(s, Eterm, show, routes, equiv):
    l, n, names = s.l, 2 * s.l + 1, [t[0] for t in s.terms]
    g = np.einsum('mnls,ma,nc,lb,sd->abcd', s.eri, s.C, s.C, s.C, s.C, optimize=True)
    ref = np.sort(np.repeat(Eterm, [2 * t[1] + 1 for t in s.terms]))
    assert np.allclose(np.linalg.eigvalsh(g.reshape(n * n, n * n)), ref, atol=1e-7)
    W, E, PT = {}, {m: {} for m in ('HF', 'LDA', 'PBE')}, {}
    for D in s.dets:
        k = ''.join(D); W[k] = s.weights(*s.vec(D)); PT[k] = e1, EH, Ex = s.parts(*s.vec(D))
        assert abs(W[k].sum() - 1) < 1e-9
        if D[0] in s.cx:
            m1, m2 = int(D[0]), int(D[2])
            cg = np.array([float(clebsch_gordan(l, l, t[1], m1, m2, m1 + m2))**2
                           if abs(m1 + m2) <= t[1] else 0. for t in s.terms])
            if D[3] == '+':
                cg = 2 * cg * np.array([t[2] for t in s.terms])
            assert np.allclose(W[k], cg, atol=1e-9)
        E['HF'][k] = e1 + EH + Ex
        for m in XC:
            E[m][k] = e1 + EH + s.exc(XC[m], *s.vec(D))
    offs = [E['HF'][k] - W[k] @ Eterm for k in W]
    for i in range(10):
        q = np.linalg.qr(rng.normal(size=(n, 2)) + 1j * rng.normal(size=(n, 2)))[0]
        D = (q[:, 0], '+', q[:, 1], '+-'[i % 2])
        offs.append(sum(s.parts(*D)) - s.weights(*D) @ Eterm)
    assert np.ptp(offs) < 1e-7
    for m in E:
        e0 = E[m][show[0]]
        E[m] = {k: (v - e0) * EV for k, v in E[m].items()}
    print(f"det; w({' '.join(names)}); E-E[{show[0]}] HF LDA PBE (eV)")
    for k in show:
        fr = ' '.join(str(Fraction(float(x)).limit_denominator(200)) for x in W[k])
        print(f"{k:8s}{fr:26s}" + ' '.join(f"{E[m][k]:8.4f}" for m in E))
    Wm = np.array(list(W.values())); rank = np.linalg.matrix_rank(Wm, tol=1e-8)
    assert rank == len(names)
    print(f"determinants {len(W)}, rank {rank}, conditions {len(W) - rank}")
    hf = (Eterm[1:] - Eterm[0]) * EV
    fmt = lambda x: ' '.join(f"{a}={b:.4f}" for a, b in zip(names[1:], x))
    print(f"HF, all routes, above {names[0]} (eV): {fmt(hf)}")
    split = {}
    for m in E:
        for rn, ks in routes.items():
            x = np.linalg.solve(np.array([W[k] for k in ks]), [E[m][k] for k in ks])
            split[m, rn] = x[1:] - x[0]
            if m == 'HF':
                assert np.allclose(split[m, rn], hf, atol=1e-4)
            else:
                print(f"{m} route {rn} (eV): {fmt(split[m, rn])}")
    err = max(np.ptp([E[m][k] for k in grp]) for m in XC for grp in equiv)
    assert err < 1e-3
    res = {}
    for m in E:
        y = np.array(list(E[m].values()))
        res[m] = abs(y - Wm @ np.linalg.lstsq(Wm, y, rcond=None)[0]).max()
    assert res['HF'] < 1e-6
    assert min(res['LDA'], res['PBE']) > max(50 * err, 2e-3)
    print("max fit residual (eV): " + ' '.join(f"{m} {res[m]:.1e}" for m in res) + f"; spread of rotated copies {err:.0e}")
    return W, E, PT, split, err

# ---------- p2: N+ ----------
mol = gto.M(atom='N 0 0 0', charge=1, verbose=0,
            basis={'N': [b for b in gto.basis.load('cc-pvtz', 'N') if b[0] < 2]})
mf = dft.RKS(mol); mf.xc = XC['LDA']; mf.conv_tol = 1e-11
def get_occ(mo_energy=None, mo_coeff=None):
    o = np.zeros(mol.nao); o[np.argsort(mo_energy)[:5]] = [2, 2, 2 / 3, 2 / 3, 2 / 3]
    return o
mf.get_occ = get_occ; mf.kernel(); assert mf.converged
ix = [mol.search_ao_label(a) for a in ('px', 'py', 'pz')]
eps, cv = eigh(mf.get_fock()[np.ix_(ix[0], ix[0])], mf.get_ovlp()[np.ix_(ix[0], ix[0])])
Cp = np.zeros((mol.nao, 3))
for j in range(3):
    Cp[ix[j], j] = cv[:, 0]
def P2p(r):
    z = np.zeros((r.size, 3)); z[:, 2] = r.ravel()
    return (mol.eval_gto('GTOval_sph', z) @ Cp[:, 2]).reshape(r.shape) * r * np.sqrt(4 * np.pi / 3)
F0, F2 = slater(P2p, 0, 12.), slater(P2p, 2, 12.)
print(f"N+ spherical LDA: E = {mf.e_tot * EV:.3f} eV, eps(2p) = {eps[0] * EV:.3f} eV")
print(f"N+ 2p: F^0 = {F0 * EV:.4f}, F^2 = {F2 * EV:.4f}, F^2/25 = {F2 / 25 * EV:.4f} eV")
sp = Shell(mol, Cp, mf.mo_coeff[:, :2], mf.get_hcore(), 1, ['x', 'y', 'z'],
           [('3P', 1, 1), ('1D', 2, 0), ('1S', 0, 0)], octant_grid(3e-4, 14., 90))
cp = np.array([-5., 1., 10.])
Wp, Ep, PT, _, err = analyse(sp, F0 + cp * F2 / 25,
    ['x+y+', 'x+y-', 'x+x-', '1+0+', '1+-1+', '1+1-', '1+0-', '0+0-', '1+-1-'],
    {'R': ['x+y+', 'x+y-', 'x+x-'], 'C1': ['1+0+', '1+1-', '0+0-'], 'C2': ['1+-1+', '1+0-', '1+-1-']},
    [['x+x-', 'z+z-'], ['x+y-', 'x+z-'], ['x+y+', 'x+z+']])
uks = dft.UKS(mol); uks.xc = XC['PBE']; uks.grids.level = 6
D = sp.vec(('x', '+', 'y', '-'))
assert abs(uks.energy_tot(dm=np.array(sp.dms(*D)).real)
           - sum(PT['x+y-'][:2]) - sp.exc(XC['PBE'], *D)) < 5e-5
dH, dX = (PT['1+-1+'][i] - PT['1+0+'][i] for i in (1, 2))
assert abs(dH - 0.06 * F2) < 1e-7 and abs(dX + 0.06 * F2) < 1e-7
dfc = {m: Ep[m]['1+-1+'] - Ep[m]['1+0+'] for m in XC}
assert min(abs(v) for v in dfc.values()) > 20 * err + 1e-5
print(f"[1+-1+]-[1+0+] (eV): dEH {dH * EV:.4f}, dExHF {dX * EV:.4f}, dExc LDA "
      f"{dfc['LDA'] - dH * EV:.4f}, PBE {dfc['PBE'] - dH * EV:.4f}")

# ---------- d2: bare Gaussian shell (the atom symbol only carries the basis) ----------
alphaA = 4.0; al = alphaA * BOHR**2
md = gto.M(atom='H 0 0 0', charge=-1, basis={'H': [[2, [al, 1.0]]]}, verbose=0)
Nd = np.sqrt(2 * (2 * al)**3.5 / gamma(3.5))
G0, G2, G4 = (slater(lambda r: Nd * r**3 * np.exp(-al * r * r), k, 6.) for k in (0, 2, 4))
f2, f4 = G2 / 49, G4 / 441
print(f"d2 model: alpha = {alphaA} angstrom^-2; F^0 {G0 * EV:.4f}, F^2 {G2 * EV:.4f}, F^4 {G4 * EV:.4f} eV")
print(f"F_2 = F^2/49 = {f2 * EV:.5f} eV, F_4 = F^4/441 = {f4 * EV:.5f} eV")
sd = Shell(md, np.eye(5), np.zeros((5, 0)), np.zeros((5, 5)), 2, ['xy', 'yz', 'z2', 'xz', 'x2'],
           [('3F', 3, 1), ('3P', 1, 1), ('1G', 4, 0), ('1D', 2, 0), ('1S', 0, 0)],
           octant_grid(0.02, 6., 45))
Ed_term = G0 + np.array([-8, 7, 4, -3, 14]) * f2 + np.array([-9, -84, 1, 36, 126]) * f4
C1 = ['2+1+', '1+0+', '2+2-', '1+1-', '0+0-']; C2 = ['2+1+', '2+-1+', '2+1-', '2+0-', '2+-2-']
Rr = ['xy+xz+', 'xy+x2+', 'xy+x2-', 'xy+xz-', 'xy+xy-']
Wd, Ed, PT, split, err = analyse(sd, Ed_term, C1 + C2[1:] + ['2+0+'] + Rr,
    {'R': Rr, 'C1': C1, 'C2': C2}, [['xy+xy-', 'xz+xz-', 'x2+x2-'], ['xy+xz-', 'xy+yz-']])
assert np.allclose(Wd['0+0-'], Wd['xy+xy-'], atol=1e-9)
for m in XC:
    assert abs(split[m, 'C2'][0]) < 1e-6 and abs(split[m, 'C1'][0]) > 50 * err + 1e-4
    assert abs(Ed[m]['0+0-'] - Ed[m]['xy+xy-']) > 20 * err + 1e-4
assert abs(Ed['HF']['2+-1+'] - 0.4 * (15 * f2 - 75 * f4) * EV) < 1e-5
Irad = Nd**(8 / 3) * gamma(25 / 6) / (2 * (8 * al / 3)**(25 / 6))
Y = {'2': lambda x: 15 / (32 * np.pi) * (1 - x * x)**2, '1': lambda x: 15 / (8 * np.pi) * x * x * (1 - x * x),
     '0': lambda x: 5 / (16 * np.pi) * (3 * x * x - 1)**2}
Cx = 1.5 * (3 / (4 * np.pi))**(1 / 3); Iang, Ex = {}, {}
for b in '10':
    Iang[b] = 4 * np.pi * quad(lambda x: (Y['2'](x) + Y[b](x))**(4 / 3), 0, 1, epsabs=1e-12)[0]
    Ex[b] = -Cx * Irad * Iang[b]
    assert abs(Ex[b] - sd.exc('lda,', *sd.vec(('2', '+', b, '+')))) < 2e-6
dH = PT['2+0+'][1] - PT['2+1+'][1]
assert abs(dH - (-0.5 * f2 + 20 * f4)) < 1e-7 and abs(dH + Ex['0'] - Ex['1']) > 1e-4
print(f"LDA exchange: Cx = {Cx:.5f}, Irad = {Irad / BOHR:.5f} angstrom^-1, Cx*Irad energy = {Cx * Irad * EV:.4f} eV")
print(f"Iang 2+1+ {Iang['1']:.5f}, 2+0+ {Iang['0']:.5f}; Ex {Ex['1'] * EV:.4f}, {Ex['0'] * EV:.4f} eV")
print(f"[2+0+]-[2+1+] (eV): dEH {dH * EV:.4f}, dEx {(Ex['0'] - Ex['1']) * EV:.4f}, defect {(dH + Ex['0'] - Ex['1']) * EV:.4f}")

# ---------- separately relaxed Slater 2p exponent, HF energy by quadrature ----------
def e_sto(z, c, Z):
    N = np.sqrt((2 * z)**5 / 24); P = lambda r: N * r * r * np.exp(-z * r)
    r, w = gl(0, 20., 200); dP = N * (2 * r - z * r * r) * np.exp(-z * r)
    return (2 * np.sum(w * (dP**2 / 2 + P(r)**2 * (1 / r**2 - Z / r)))
            + slater(P, 0, 20.) + c * slater(P, 2, 20.) / 25)
f = 45 / 256 / 25
for Z in (6., 5.):
    o = {k: minimize_scalar(e_sto, bounds=(1.5, 4), args=(Wp[k] @ cp, Z), method='bounded',
                            options={'xatol': 1e-8}) for k in ('1+0-', '1+1-', '1+0+')}
    gap = o['1+0-'].fun - (o['1+1-'].fun + o['1+0+'].fun) / 2
    assert abs(gap - 9 * f * f / 4) < 1e-9
    assert abs(o['1+0+'].fun + (Z - 93 / 256 + 5 * f)**2 / 4) < 1e-9
print(f"relaxed HF, Z = {Z:.0f}, zeta (1/angstrom): " + ' '.join(f"{k} {v.x / BOHR:.4f}" for k, v in o.items()))
print("E (eV): " + ' '.join(f"{v.fun * EV:.5f}" for v in o.values()) + f"; defect {gap * EV:.5f} eV")
print("all good")
```

Running it gives:

```
1 hartree = 27.21139 eV, 1 bohr = 0.529177 angstrom
N+ spherical LDA: E = -1456.232 eV, eps(2p) = -20.828 eV
N+ 2p: F^0 = 19.6739, F^2 = 8.9551, F^2/25 = 0.3582 eV
det; w(3P 1D 1S); E-E[x+y+] HF LDA PBE (eV)
x+y+    1 0 0                       0.0000   0.0000   0.0000
x+y-    1/2 1/2 0                   1.0746   0.9803   0.6621
x+x-    0 2/3 1/3                   3.2239   2.8234   2.7371
1+0+    1 0 0                      -0.0000  -0.0125   0.1227
1+-1+   1 0 0                       0.0000   0.0000   0.0000
1+1-    0 1 0                       2.1492   1.9502   2.0797
1+0-    1/2 1/2 0                   1.0746   1.0162   0.8444
0+0-    0 2/3 1/3                   3.2239   2.8234   2.7371
1+-1-   1/2 1/6 1/3                 2.1492   1.9502   2.0797
determinants 18, rank 3, conditions 15
HF, all routes, above 3P (eV): 1D=2.1492 1S=5.3731
LDA route R (eV): 1D=1.9605 1S=4.5493
LDA route C1 (eV): 1D=1.9626 1S=4.5824
LDA route C2 (eV): 1D=2.0323 1S=4.8343
PBE route R (eV): 1D=1.3242 1S=5.5630
PBE route C1 (eV): 1D=1.9570 1S=3.9292
PBE route C2 (eV): 1D=1.6888 1S=5.3948
max fit residual (eV): HF 7.7e-13 LDA 7.8e-02 PBE 2.6e-01; spread of rotated copies 8e-13
[1+-1+]-[1+0+] (eV): dEH 0.5373, dExHF -0.5373, dExc LDA -0.5249, PBE -0.6600
d2 model: alpha = 4.0 angstrom^-2; F^0 20.4457, F^2 12.3216, F^4 8.5303 eV
F_2 = F^2/49 = 0.25146 eV, F_4 = F^4/441 = 0.01934 eV
det; w(3F 3P 1G 1D 1S); E-E[2+1+] HF LDA PBE (eV)
2+1+    1 0 0 0 0                   0.0000   0.0000   0.0000
1+0+    2/5 3/5 0 0 0               1.3927   0.2129   0.2840
2+2-    0 0 1 0 0                   3.2110   3.6608   3.9026
1+1-    0 0 4/7 3/7 0               2.7467   2.7323   2.4930
0+0-    0 0 18/35 2/7 1/5           3.8880   2.8532   2.1784
2+-1+   3/5 2/5 0 0 0               0.9285   0.0000   0.0000
2+1-    1/2 0 1/2 0 0               1.6055   2.3373   1.9085
2+0-    1/2 0 3/14 2/7 0            1.2960   1.6169   1.1401
2+-2-   1/10 2/5 1/70 2/7 1/5       3.2110   3.6608   3.9026
2+0+    1 0 0 0 0                  -0.0000  -0.6057  -1.1785
xy+xz+  4/5 1/5 0 0 0               0.4642  -1.1982  -2.0672
xy+x2+  1/5 4/5 0 0 0               1.8569  -0.2698  -0.5306
xy+x2-  1/10 2/5 1/2 0 0            2.5340   1.7551   0.3750
xy+xz-  2/5 1/10 2/7 3/14 0         1.6055   0.8267  -0.4244
xy+xy-  0 0 18/35 2/7 1/5           3.8880   2.3560   1.6180
determinants 50, rank 5, conditions 45
HF, all routes, above 3F (eV): 3P=2.3212 1G=3.2110 1D=2.1277 1S=8.1435
LDA route R (eV): 3P=1.5475 1G=5.2878 1D=3.1213 1S=1.2624
LDA route C1 (eV): 3P=0.3549 1G=3.6608 1D=1.4944 1S=2.7177
LDA route C2 (eV): 3P=-0.0000 1G=4.6746 1D=2.1533 1S=14.8939
PBE route R (eV): 3P=2.5611 1G=3.8600 1D=3.7151 1S=5.7541
PBE route C1 (eV): 3P=0.4733 1G=3.9026 1D=0.6135 1S=-0.0194
PBE route C2 (eV): 3P=0.0000 1G=3.8170 1D=1.1275 1S=17.6295
max fit residual (eV): HF 1.1e-14 LDA 2.1e+00 PBE 2.7e+00; spread of rotated copies 9e-08
LDA exchange: Cx = 0.93053, Irad = 1.60929 angstrom^-1, Cx*Irad energy = 21.5632 eV
Iang 2+1+ 1.10430, 2+0+ 1.14371; Ex -23.8122, -24.6622 eV
[2+0+]-[2+1+] (eV): dEH 0.2611, dEx -0.8500, defect -0.5889
relaxed HF, Z = 5, zeta (1/angstrom): 1+0- 4.3944 1+1- 4.3744 1+0+ 4.4143
E (eV): -147.14398 -145.81226 -148.48176; defect 0.00303 eV
all good
```
